# Capacitance times formation voltage for anodic tantalum oxide: test program

```python
"""
Result under test: for an anodic oxide whose thickness is
    thickness = ratio * formation_voltage,
capacitance per area times formation voltage equals
    vacuum_permittivity * relative_permittivity / ratio,
about 14 uC/cm2 for relative permittivity 27 and ratio 1.7 nm/V.

Symbols: thickness in nm, voltage in V, field in V/nm (1 V/nm = 10 MV/cm),
capacitance per area in uF/cm2, charge per area in uC/cm2.
The capacitance is computed from the field energy of a discretized Laplace
problem; the thickness is computed by integrating a high-field growth law.
The growth rate at the formation field is fitted so that a one-hour hold ends
near 1.7 nm/V; it is not typical of tantalum at room temperature, which grows
roughly a hundred times faster at this field and ends such a hold at about
1.9 to 2.0 nm/V. The field coefficient and the sizes of neglected effects are
rough typical values.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import solve_ivp

PERMITTIVITY = 27.0
RATIO = 1.7                    # nm/V
FORMATION_VOLTAGE = 100.0      # V
NM = 1e-9
TO_MICRO_PER_CM2 = 100.0       # 1 F/m2 = 100 uF/cm2, 1 C/m2 = 100 uC/cm2


def laplace_capacitance(widths, permittivities, metal_radius=np.inf):
    """Capacitance per metal area (uF/cm2) from field energy at 1 V.

    widths: cell widths in nm, counted outward from the metal.
    A finite metal_radius (nm) describes a coated sphere.
    """
    edges = np.concatenate(([0.0], np.cumsum(widths)))
    centres = 0.5 * (edges[1:] + edges[:-1])
    area_factor = (1.0 + centres / metal_radius) ** 2
    link = epsilon_0 * permittivities * area_factor / (widths * NM)
    matrix = (np.diag(link[:-1] + link[1:])
              - np.diag(link[1:-1], 1) - np.diag(link[1:-1], -1))
    source = np.zeros(len(widths) - 1)
    source[0] = link[0]        # metal at 1 V, outer face at 0 V
    potential = np.concatenate(([1.0], np.linalg.solve(matrix, source), [0.0]))
    energy = 0.5 * np.sum(link * np.diff(potential) ** 2)
    return 2.0 * energy * TO_MICRO_PER_CM2


def film_capacitance(thickness, metal_radius=np.inf, cells=300):
    widths = np.full(cells, thickness / cells)
    return laplace_capacitance(widths, np.full(cells, PERMITTIVITY),
                               metal_radius)


# Derived result and its spread from rounding of the two inputs
product = epsilon_0 * PERMITTIVITY / (RATIO * NM) * TO_MICRO_PER_CM2
product_low = epsilon_0 * 26.5 / (1.75 * NM) * TO_MICRO_PER_CM2
product_high = epsilon_0 * 27.5 / (1.65 * NM) * TO_MICRO_PER_CM2
thickness = RATIO * FORMATION_VOLTAGE
formation_field = 1.0 / RATIO
capacitance = film_capacitance(thickness)
assert abs(capacitance * FORMATION_VOLTAGE / product - 1) < 1e-8
assert round(capacitance * FORMATION_VOLTAGE) == 14

# High-field growth at constant voltage
FIELD_COEFFICIENT = 50.0       # nm/V, equal to 5 cm/MV
FINAL_RATE = 0.001             # nm/s at the formation field
RAMP_RATE = 0.5                # nm/s when the voltage hold begins
HOUR = 3600.0


def grown_thickness(voltage):
    """Thickness (nm) after holding for 1 hour and for 10 hours."""
    start_field = (formation_field
                   + np.log(RAMP_RATE / FINAL_RATE) / FIELD_COEFFICIENT)

    def rate(time, film):
        return FINAL_RATE * np.exp(
            FIELD_COEFFICIENT * (voltage / film - formation_field))

    run = solve_ivp(rate, (0.0, 10 * HOUR), [voltage / start_field],
                    method="Radau", t_eval=[HOUR, 10 * HOUR],
                    rtol=1e-8, atol=1e-8)
    assert run.success
    return run.y[0]


voltages = [25.0, 50.0, 100.0]
grown = {v: grown_thickness(v) for v in voltages}
grown_c = {v: film_capacitance(grown[v][0]) for v in voltages}
for v in voltages:
    # 5 percent allows for the logarithmic drift at fixed hold time
    assert abs(grown_c[v] * v / product - 1) < 0.05
assert grown_c[25.0] / grown_c[100.0] > 3.5

decade_numeric = grown[100.0][1] / grown[100.0][0] - 1
decade_rule = np.log(10) / (FIELD_COEFFICIENT * formation_field)
doubling_numeric = 1 - (grown[100.0][0] / 100) / (grown[50.0][0] / 50)
doubling_rule = np.log(2) / (FIELD_COEFFICIENT * formation_field)
# the rules are leading-order in 1/(field coefficient * field), about 1/30
assert abs(decade_numeric / decade_rule - 1) < 0.15
assert abs(doubling_numeric / doubling_rule - 1) < 0.15

# Constant offset added to the final thickness, ratio * voltage.
# A thin starting film alone gives no such offset in the growth law above,
# because growth there stops at a fixed field.
INITIAL_FILM = 2.0             # nm
offset_product = film_capacitance(thickness + INITIAL_FILM) * FORMATION_VOLTAGE
offset_formula = (epsilon_0 * PERMITTIVITY * TO_MICRO_PER_CM2
                  / ((RATIO + INITIAL_FILM / FORMATION_VOLTAGE) * NM))
assert abs(offset_product / offset_formula - 1) < 1e-8

# Compact electrolyte layer in series with the oxide
LAYER_WIDTH, LAYER_PERMITTIVITY = 0.3, 7.0
layer_c = epsilon_0 * LAYER_PERMITTIVITY / (LAYER_WIDTH * NM) * TO_MICRO_PER_CM2


def capacitance_with_layer(voltage):
    widths = np.concatenate((np.full(300, RATIO * voltage / 300),
                             np.full(10, LAYER_WIDTH / 10)))
    values = np.concatenate((np.full(300, PERMITTIVITY),
                             np.full(10, LAYER_PERMITTIVITY)))
    return laplace_capacitance(widths, values)


layer_loss = {}
for v in (10.0, 100.0):
    oxide_c = product / v
    series_c = 1 / (1 / oxide_c + 1 / layer_c)
    numeric_c = capacitance_with_layer(v)
    assert abs(numeric_c / series_c - 1) < 1e-7
    layer_loss[v] = 1 - numeric_c / oxide_c

# Convex metal grain covered by a film of the same thickness
GRAIN_RADIUS = 1000.0          # nm
curved_gain = film_capacitance(thickness, GRAIN_RADIUS) / capacitance - 1
assert abs(curved_gain - thickness / GRAIN_RADIUS) < 1e-4

# Further rough sizes
FOIL_SIDE_CM = 1.0
edge_scale = 4 * thickness * 1e-7 / FOIL_SIDE_CM
COLD_BATH, HOT_BATH = 298.0, 358.0
hot_product = product * COLD_BATH / HOT_BATH
LEAKAGE_PER_CHARGE = 0.01      # 1/s
FREQUENCY = 120.0              # Hz
leakage_share = LEAKAGE_PER_CHARGE / (2 * np.pi * FREQUENCY)
SPARKING_VOLTAGE = 200.0
working_voltage = 0.5 * FORMATION_VOLTAGE
working_field = working_voltage / thickness
working_charge = capacitance * working_voltage
growth_suppression = np.exp(
    FIELD_COEFFICIENT * (working_field - formation_field))

print(f"vacuum permittivity: {epsilon_0:.4e} F/m")
print(f"relative permittivity: {PERMITTIVITY:.0f}")
print(f"thickness per volt: {RATIO:.1f} nm/V")
print(f"capacitance x formation voltage: {product:.2f} uC/cm2")
print(f"the same in SI: {product / TO_MICRO_PER_CM2:.4f} C/m2")
print(f"range from input rounding: {product_low:.1f} to "
      f"{product_high:.1f} uC/cm2")
print(f"example formation voltage: {FORMATION_VOLTAGE:.0f} V")
print(f"example thickness: {thickness:.0f} nm")
print(f"formation field: {10 * formation_field:.2f} MV/cm")
print(f"capacitance from Laplace solver: {capacitance:.4f} uF/cm2")
print(f"solver capacitance x voltage: "
      f"{capacitance * FORMATION_VOLTAGE:.2f} uC/cm2")
print(f"working voltage: {working_voltage:.0f} V")
print(f"working field: {10 * working_field:.2f} MV/cm")
print(f"charge at working voltage: {working_charge:.2f} uC/cm2")
print(f"growth rate, working / formation field: {growth_suppression:.1e}")
print(f"growth field coefficient (rough): {FIELD_COEFFICIENT / 10:.0f} cm/MV")
print(f"growth rate at formation field (fitted): {FINAL_RATE:.3f} nm/s")
print(f"growth rate at start of hold (rough): {RAMP_RATE:.1f} nm/s")
for v in voltages:
    print(f"1 h hold at {v:.0f} V: thickness {grown[v][0]:.1f} nm, "
          f"ratio {grown[v][0] / v:.3f} nm/V")
    print(f"  capacitance {grown_c[v]:.4f} uF/cm2, "
          f"product {grown_c[v] * v:.2f} uC/cm2")
print(f"thickening, 1 h to 10 h at 100 V: {100 * decade_numeric:.1f} %")
print(f"logarithmic rule for tenfold time: {100 * decade_rule:.1f} %")
print(f"ratio drop, 50 V to 100 V at 1 h: {100 * doubling_numeric:.1f} %")
print(f"logarithmic rule for doubled voltage: {100 * doubling_rule:.1f} %")
print(f"thickness offset (rough): {INITIAL_FILM:.0f} nm")
print(f"product with thickness offset, 100 V: {offset_product:.2f} uC/cm2")
print(f"compact layer (rough): {LAYER_WIDTH:.1f} nm, "
      f"permittivity {LAYER_PERMITTIVITY:.0f}")
print(f"compact layer capacitance: {layer_c:.1f} uF/cm2")
print(f"capacitance loss by layer, 100 V film: {100 * layer_loss[100.0]:.2f} %")
print(f"capacitance loss by layer, 10 V film: {100 * layer_loss[10.0]:.1f} %")
print(f"grain radius (rough): {GRAIN_RADIUS:.0f} nm")
print(f"capacitance gain per remaining metal area, convex grain: {100 * curved_gain:.1f} %")
print(f"foil side: {FOIL_SIDE_CM:.0f} cm")
print(f"edge area / foil area: {edge_scale:.1e}")
print(f"bath temperatures: {COLD_BATH:.0f} K and {HOT_BATH:.0f} K")
print(f"product for hot bath (rough rule): {hot_product:.1f} uC/cm2")
print(f"leakage per stored charge (rough): {LEAKAGE_PER_CHARGE:.2f} 1/s")
print(f"ohmic leakage / capacitive current at {FREQUENCY:.0f} Hz: "
      f"{leakage_share:.1e}")
print(f"sparking voltage (rough): {SPARKING_VOLTAGE:.0f} V")
print(f"sparking / formation voltage: "
      f"{SPARKING_VOLTAGE / FORMATION_VOLTAGE:.1f}")
print("every check passed")
```

Printed output:

```
vacuum permittivity: 8.8542e-12 F/m
relative permittivity: 27
thickness per volt: 1.7 nm/V
capacitance x formation voltage: 14.06 uC/cm2
the same in SI: 0.1406 C/m2
range from input rounding: 13.4 to 14.8 uC/cm2
example formation voltage: 100 V
example thickness: 170 nm
formation field: 5.88 MV/cm
capacitance from Laplace solver: 0.1406 uF/cm2
solver capacitance x voltage: 14.06 uC/cm2
working voltage: 50 V
working field: 2.94 MV/cm
charge at working voltage: 7.03 uC/cm2
growth rate, working / formation field: 4.1e-07
growth field coefficient (rough): 5 cm/MV
growth rate at formation field (fitted): 0.001 nm/s
growth rate at start of hold (rough): 0.5 nm/s
1 h hold at 25 V: thickness 43.9 nm, ratio 1.755 nm/V
  capacitance 0.5450 uF/cm2, product 13.62 uC/cm2
1 h hold at 50 V: thickness 85.8 nm, ratio 1.716 nm/V
  capacitance 0.2787 uF/cm2, product 13.93 uC/cm2
1 h hold at 100 V: thickness 167.8 nm, ratio 1.678 nm/V
  capacitance 0.1425 uF/cm2, product 14.25 uC/cm2
thickening, 1 h to 10 h at 100 V: 7.8 %
logarithmic rule for tenfold time: 7.8 %
ratio drop, 50 V to 100 V at 1 h: 2.2 %
logarithmic rule for doubled voltage: 2.4 %
thickness offset (rough): 2 nm
product with thickness offset, 100 V: 13.90 uC/cm2
compact layer (rough): 0.3 nm, permittivity 7
compact layer capacitance: 20.7 uF/cm2
capacitance loss by layer, 100 V film: 0.68 %
capacitance loss by layer, 10 V film: 6.4 %
grain radius (rough): 1000 nm
capacitance gain per remaining metal area, convex grain: 17.0 %
foil side: 1 cm
edge area / foil area: 6.8e-05
bath temperatures: 298 K and 358 K
product for hot bath (rough rule): 11.7 uC/cm2
leakage per stored charge (rough): 0.01 1/s
ohmic leakage / capacitive current at 120 Hz: 1.3e-05
sparking voltage (rough): 200 V
sparking / formation voltage: 2.0
every check passed
```
